# Piezoresistance of n-type germanium from transfer between rigid L valleys: a program that tests the result

```python
# Piezoresistance of a cubic semiconductor with four rigid L valleys.
# Result under test, at fixed electron density and for nondegenerate electrons:
#   pi11 = pi12 = 0,  pi44 = -(Xi_u S44 / 3kT) (K-1)/(2K+1),  K = mu_t/mu_l.
# Xi_u, Xi_d: uniaxial and dilatation deformation potentials (eV);
# S44: shear compliance (1/GPa); mu_t, mu_l: transverse and longitudinal
# mobilities of one valley; stress in GPa, tension positive; masses in m_e.
# The numerical side integrates the Boltzmann conductivity over each valley,
# solves for the chemical potential, and inverts the total conductivity tensor.
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.optimize import brentq
from scipy.special import expit

XI_U, XI_D = 15.0, -10.0
M_L, M_T = 1.5, 0.1
C11, C12, C44 = 120.0, 40.0, 60.0
TEMP = 300.0
ETA_DILUTE = -12.0   # chemical potential / kT, measured from the valley edge

STIFF = np.diag([C11 - C12] * 3 + [C44] * 3)
STIFF[:3, :3] += C12
COMPL = np.linalg.inv(STIFF)
L_AXES = np.array([[1, 1, 1], [-1, -1, 1], [-1, 1, -1], [1, -1, -1]]) / np.sqrt(3)
CUBE_AXES = np.eye(3)
VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]

# Quadrature in scaled momentum: kinetic energy = kT u^2
nodes, weights = np.polynomial.legendre.leggauss(100)
U_MAX = 7.0
U = 0.5 * U_MAX * (nodes + 1)
WU = 0.5 * U_MAX * weights
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(4)
phis = 2 * np.pi * np.arange(8) / 8
DIRS = np.array([[np.sqrt(1 - c * c) * np.cos(p), np.sqrt(1 - c * c) * np.sin(p), c]
                 for c in cos_nodes for p in phis])
WDIR = np.repeat(cos_weights, 8) * 2 * np.pi / 8


def thermal_energy(temp):
    return k_B * temp / q_e


def valley_density(eta):
    return 4 * np.pi * np.sum(WU * U**2 * expit(eta - U**2))


def valley_conductivity(axis, eta, m_l, m_t, r):
    """Integral of v v tau (-df/dE) over one ellipsoid, tau ~ E^r."""
    inv_root_mass = (np.eye(3) / np.sqrt(m_t)
                     + (1 / np.sqrt(m_l) - 1 / np.sqrt(m_t)) * np.outer(axis, axis))
    velocity = DIRS @ inv_root_mass
    angular = np.einsum('a,ai,aj->ij', WDIR, velocity, velocity)
    occ = expit(eta - U**2)
    radial = np.sum(WU * U**(4 + 2 * r) * occ * expit(U**2 - eta))
    return angular * radial


def strain_tensor(stress):
    s = COMPL @ np.array([stress[i, j] for i, j in VOIGT])
    return np.array([[s[0], s[5] / 2, s[4] / 2],
                     [s[5] / 2, s[1], s[3] / 2],
                     [s[4] / 2, s[3] / 2, s[2]]])


def transport(stress, axes=L_AXES, m_l=M_L, m_t=M_T, temp=TEMP,
              eta0=ETA_DILUTE, r=-0.5, fixed_number=False):
    """Resistivity tensor, valley populations and valley shifts (eV)."""
    strain = strain_tensor(stress)
    shifts = XI_D * np.trace(strain) + XI_U * np.einsum('vi,ij,vj->v', axes, strain, axes)
    x = shifts / thermal_energy(temp)
    target = len(axes) * valley_density(eta0)
    if fixed_number:
        target /= np.linalg.det(np.eye(3) + strain)
    mismatch = lambda eta: np.log(sum(valley_density(eta - xv) for xv in x) / target)
    eta = brentq(mismatch, eta0 + x.min() - 1, eta0 + x.max() + 1, xtol=1e-14, rtol=1e-15)
    dens = np.array([valley_density(eta - xv) for xv in x])
    sigma = sum(valley_conductivity(a, eta - xv, m_l, m_t, r) for a, xv in zip(axes, x))
    return np.linalg.inv(sigma), dens / dens.sum(), shifts


def relative_slope(unit_stress, **options):
    """Derivative of rho/rho0 with respect to the stress amplitude, 1/GPa."""
    h = 1e-4
    rho0 = transport(np.zeros((3, 3)), **options)[0][0, 0]
    plus = transport(h * unit_stress, **options)[0]
    minus = transport(-h * unit_stress, **options)[0]
    return (plus - minus) / (2 * h * rho0)


def unit_voigt(index):
    stress = np.zeros((3, 3))
    i, j = VOIGT[index]
    stress[i, j] = stress[j, i] = 1.0
    return stress


def pi_matrix(**options):
    columns = []
    for index in range(6):
        slope = relative_slope(unit_voigt(index), **options)
        columns.append([slope[i, j] for i, j in VOIGT])
    return np.array(columns).T


def anisotropy(K):
    return (K - 1) / (2 * K + 1)


def pi44_formula(K, temp=TEMP):
    return -XI_U / C44 / (3 * thermal_energy(temp)) * anisotropy(K)


def clean(value, digits=6):
    return round(float(value), digits) + 0.0


kT = thermal_energy(TEMP)
S11, S12, S44 = COMPL[0, 0], COMPL[0, 1], COMPL[3, 3]

# Mobility ratio of a single valley, from the integral itself
one = valley_conductivity(np.array([0.0, 0.0, 1.0]), ETA_DILUTE, M_L, M_T, -0.5)
K = one[0, 0] / one[2, 2]
assert abs(K - M_L / M_T) < 1e-9
a = anisotropy(K)

# Unstrained resistivity is isotropic although each valley is not
rho_zero = transport(np.zeros((3, 3)))[0]
assert np.allclose(rho_zero, rho_zero[0, 0] * np.eye(3), rtol=0, atol=1e-10 * rho_zero[0, 0])
sigma_mean = (one[2, 2] + 2 * one[0, 0]) / 3
assert abs(1 / rho_zero[0, 0] / (4 * sigma_mean) - 1) < 1e-9

# Full matrix: only the three shear entries survive
pi = pi_matrix()
pi44 = pi44_formula(K)
assert np.allclose(pi, np.diag([0, 0, 0, pi44, pi44, pi44]), rtol=0, atol=3e-5)
assert np.max(np.abs(pi[:3, :3])) < 1e-7

# Independence of the scattering exponent, 1/T law, and role of the masses
for r in (0.0, 1.5):
    assert abs(relative_slope(unit_voigt(5), r=r)[0, 1] / pi44 - 1) < 3e-5
pi44_cold = relative_slope(unit_voigt(5), temp=150.0)[0, 1]
assert abs(pi44_cold / pi44_formula(K, 150.0) - 1) < 3e-5
pi44_equal = relative_slope(unit_voigt(5), m_l=0.5, m_t=0.5)[0, 1]
assert abs(pi44_equal) < 1e-7
pi44_flat = relative_slope(unit_voigt(5), m_l=0.1, m_t=0.5)[0, 1]
assert pi44_flat > 0 and abs(pi44_flat / pi44_formula(0.2) - 1) < 3e-5

# Finite stress of 0.1 GPa: cube-axis tension and shear
X = 0.1
rho_axial, pop_axial, shift_axial = transport(X * unit_voigt(0))
assert np.ptp(shift_axial) < 1e-12
assert abs(shift_axial[0] - (XI_D + XI_U / 3) * (S11 + 2 * S12) * X) < 1e-12
assert np.allclose(rho_axial, rho_zero, rtol=0, atol=1e-9 * rho_zero[0, 0])
rho_shear, pop_shear, shift_shear = transport(X * unit_voigt(5))
signs = np.sign(L_AXES[:, 0] * L_AXES[:, 1])
delta = XI_U * S44 * X / 3
assert np.allclose(shift_shear, signs * delta, atol=1e-12)
pop_formula = np.exp(-signs * delta / kT) / (4 * np.cosh(delta / kT))
assert np.allclose(pop_shear, pop_formula, atol=1e-5)
t = a * np.tanh(delta / kT)
ratio_xy = rho_shear[0, 1] / rho_zero[0, 0]
ratio_xx = rho_shear[0, 0] / rho_zero[0, 0]
assert abs(ratio_xy + t / (1 - t * t)) < 1e-5
assert abs(ratio_xx - 1 / (1 - t * t)) < 1e-5

# Fixed electron number: volume dilution gives small normal coefficients
pi_number = pi_matrix(fixed_number=True)
dilution = S11 + 2 * S12
assert np.allclose(pi_number[:3, :3], dilution, rtol=0, atol=1e-6)
assert abs(pi_number[5, 5] / pi44 - 1) < 3e-5

# Degenerate electrons, tau ~ E^(-1/2)
ETA_DEG = 3.0
pi_deg = pi_matrix(eta0=ETA_DEG)
G = 1 / ((1 + np.exp(-ETA_DEG)) * np.log(1 + np.exp(ETA_DEG)))
assert abs(pi_deg[5, 5] / (pi44 * G) - 1) < 3e-5
assert np.max(np.abs(pi_deg[:3, :3])) < 1e-7

# Uniaxial stress along [111] and [110]
d111 = np.ones(3) / np.sqrt(3)
d110 = np.array([1, 1, 0]) / np.sqrt(2)
d1m10 = np.array([1, -1, 0]) / np.sqrt(2)
slope111 = relative_slope(np.outer(d111, d111))
slope110 = relative_slope(np.outer(d110, d110))
long111, trans111 = d111 @ slope111 @ d111, d1m10 @ slope111 @ d1m10
long110, trans110 = d110 @ slope110 @ d110, d1m10 @ slope110 @ d1m10
vert110 = slope110[2, 2]
assert np.allclose([long111, trans111, long110, trans110, vert110],
                   pi44 * np.array([2 / 3, -1 / 3, 1 / 2, -1 / 2, 0]), rtol=0, atol=3e-5)

# Complete transfer under large [111] stress (a limit of the model)
X_BIG = 3.0
rho_comp, pop_comp, _ = transport(-X_BIG * np.outer(d111, d111))
rho_tens, pop_tens, _ = transport(X_BIG * np.outer(d111, d111))
sat_comp = d111 @ rho_comp @ d111 / rho_zero[0, 0]
sat_tens = d111 @ rho_tens @ d111 / rho_zero[0, 0]
assert abs(sat_comp / ((2 * K + 1) / 3) - 1) < 1e-3
assert abs(sat_tens / (3 * (2 * K + 1) / (8 * K + 1)) - 1) < 1e-3

# Control: the same valleys placed on the cube axes reverse the pattern
pi_cube = pi_matrix(axes=CUBE_AXES)
pi11_cube = -2 * XI_U * (S11 - S12) / (3 * kT) * a
assert abs(pi_cube[0, 0] / pi11_cube - 1) < 3e-5
assert abs(pi_cube[0, 1] / (-pi11_cube / 2) - 1) < 3e-5
assert np.max(np.abs(pi_cube[3:, 3:])) < 1e-7

print(f"Xi_u = {XI_U:.1f} eV, Xi_d = {XI_D:.1f} eV")
print(f"m_l = {M_L:.2f} m_e, m_t = {M_T:.2f} m_e")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"T = {TEMP:.0f} K, kT = {kT:.6f} eV")
print(f"S11, S12, S44 = {S11:.6f}, {S12:.6f}, {S44:.6f} 1/GPa")
print(f"mobility ratio K = {K:.4f} (dimensionless)")
print(f"a = (K-1)/(2K+1) = {a:.5f} (dimensionless)")
print(f"pi44 from formula = {pi44:.5f} 1/GPa = {pi44 * 1e-9:.4e} 1/Pa")
print(f"pi44 from Boltzmann integrals = {pi[5, 5]:.5f} 1/GPa")
print(f"pi11, pi12 from integrals = {clean(pi[0, 0])}, {clean(pi[0, 1])} 1/GPa")
print(f"pi44 at 150 K = {pi44_cold:.5f} 1/GPa")
print(f"pi44 for m_l = m_t = 0.5 m_e: {clean(pi44_equal)} 1/GPa")
print(f"pi44 for m_l = 0.1, m_t = 0.5 m_e: {pi44_flat:.5f} 1/GPa")
print(f"Finite stress X = {X:.1f} GPa:")
print(f" [100] tension, shift of every valley = {1e3 * shift_axial[0]:.4f} meV")
print(" [100] tension, populations =", np.round(pop_axial, 4))
print(f" shear, Delta = {1e3 * delta:.4f} meV, Delta/kT = {delta / kT:.5f}")
print(" shear, signs s_xy =", signs.astype(int))
print(" shear, populations =", np.round(pop_shear, 4))
print(f" shear, t = sigma_xy/sigma0 = {t:.5f}")
print(f" shear, rho_xy/rho0 = {ratio_xy:.5f}, linear law {pi44 * X:.5f}")
print(f" shear, rho_xx/rho0 = {ratio_xx:.5f}")
print(f"fixed number: pi11 = {pi_number[0, 0]:.5f}, pi12 = {pi_number[0, 1]:.5f} 1/GPa")
print(f"fixed number: pi11/|pi44| = {pi_number[0, 0] / abs(pi44):.5f}")
print(f"degenerate, eta = {ETA_DEG:.1f}: G = {G:.5f}, pi44 = {pi_deg[5, 5]:.5f} 1/GPa")
print(f"[111] stress: longitudinal {long111:.5f}, transverse {trans111:.5f} 1/GPa")
print(f"[110] stress: longitudinal {long110:.5f} 1/GPa")
print(f"[110] stress: along [1-10] {trans110:.5f}, along [001] {clean(vert110)} 1/GPa")
print(f"[111] compression {X_BIG:.0f} GPa: rho/rho0 = {sat_comp:.4f}")
print(f" limit (2K+1)/3 = {(2 * K + 1) / 3:.4f}, [111] population {pop_comp[0]:.5f}")
print(f"[111] tension {X_BIG:.0f} GPa: rho/rho0 = {sat_tens:.4f}")
print(f" limit 3(2K+1)/(8K+1) = {3 * (2 * K + 1) / (8 * K + 1):.4f}, "
      f"[111] population {pop_tens[0]:.5f}")
print(f"cube-axis valleys: pi11 = {pi_cube[0, 0]:.5f}, pi12 = {pi_cube[0, 1]:.5f} 1/GPa")
print(f"cube-axis valleys: pi44 = {clean(pi_cube[5, 5])} 1/GPa")
print("PASS")
```

Running it gives:

```
Xi_u = 15.0 eV, Xi_d = -10.0 eV
m_l = 1.50 m_e, m_t = 0.10 m_e
C11, C12, C44 = 120, 40, 60 GPa
T = 300 K, kT = 0.025852 eV
S11, S12, S44 = 0.010000, -0.002500, 0.016667 1/GPa
mobility ratio K = 15.0000 (dimensionless)
a = (K-1)/(2K+1) = 0.45161 (dimensionless)
pi44 from formula = -1.45576 1/GPa = -1.4558e-09 1/Pa
pi44 from Boltzmann integrals = -1.45576 1/GPa
pi11, pi12 from integrals = 0.0, 0.0 1/GPa
pi44 at 150 K = -2.91152 1/GPa
pi44 for m_l = m_t = 0.5 m_e: 0.0 1/GPa
pi44 for m_l = 0.1, m_t = 0.5 m_e: 1.84198 1/GPa
Finite stress X = 0.1 GPa:
 [100] tension, shift of every valley = -2.5000 meV
 [100] tension, populations = [0.25 0.25 0.25 0.25]
 shear, Delta = 8.3333 meV, Delta/kT = 0.32235
 shear, signs s_xy = [ 1  1 -1 -1]
 shear, populations = [0.1721 0.1721 0.3279 0.3279]
 shear, t = sigma_xy/sigma0 = 0.14074
 shear, rho_xy/rho0 = -0.14358, linear law -0.14558
 shear, rho_xx/rho0 = 1.02021
fixed number: pi11 = 0.00500, pi12 = 0.00500 1/GPa
fixed number: pi11/|pi44| = 0.00343
degenerate, eta = 3.0: G = 0.31246, pi44 = -0.45487 1/GPa
[111] stress: longitudinal -0.97051, transverse 0.48525 1/GPa
[110] stress: longitudinal -0.72788 1/GPa
[110] stress: along [1-10] 0.72788, along [001] 0.0 1/GPa
[111] compression 3 GPa: rho/rho0 = 10.3324
 limit (2K+1)/3 = 10.3333, [111] population 0.99999
[111] tension 3 GPa: rho/rho0 = 0.7686
 limit 3(2K+1)/(8K+1) = 0.7686, [111] population 0.00000
cube-axis valleys: pi11 = -2.18364, pi12 = 1.09182 1/GPa
cube-axis valleys: pi44 = 0.0 1/GPa
PASS
```
